# Energy derivative of the APW secular matrix and counting its roots: a numerical check

```python
# Slater APW secular matrix, Hartree atomic units.
# Under test: M(E) = (K.K'/2 - E) I + (1/2) sum_l D_l(E) W_l obeys dM/dE = -S(E), S the
# overlap of the APWs, S > 0; ordered eigenvalues fall between poles; number of roots
# below E = (negative eigenvalues of M) + sum over poles below E of rank(W_l); the roots
# are Ritz levels of a fixed space and bound the bands from above for large L.
# K = k+G; I interstitial overlap; u_l regular radial solution; D_l = u_l'/u_l at R;
# n_l = int u_l^2 r^2 dr / u_l(R)^2; W_l = (4 pi R^2/Omega)(2l+1) P_l j_l(KR) j_l(K'R);
# a pole is a zero of u_l(R,E). Model: simple cubic, V = -V0 (1-r^2/R^2)^2 in the sphere.
import numpy as np
from math import factorial, pi, sqrt
from scipy.special import spherical_jn as jn, lpmv, eval_legendre, eval_jacobi
from scipy.linalg import eigh, eigvalsh
from scipy.optimize import brentq
from scipy.integrate import solve_ivp
from scipy.constants import physical_constants

EV = physical_constants['Hartree energy in eV'][0]
A, R, V0 = 6.0, 2.5, 2.0
OM = A**3
KF = np.array([0.35, 0.2, 0.1])
ETOP, EW = 1.0, 0.3
V = lambda x: -V0*(1 - x*x)**2                    # x = r/R
t, w = np.polynomial.legendre.leggauss(30)
X = (t + 1)/2; WR = w/2*R**3*X**2                 # radial weights r^2 dr
ct, wt = np.polynomial.legendre.leggauss(20)
ph = 2*pi*np.arange(40)/40; st = np.sqrt(1 - ct**2)
DIRS = np.array([np.outer(st, np.cos(ph)).ravel(), np.outer(st, np.sin(ph)).ravel(),
                 np.repeat(ct, 40)]).T
WA = np.repeat(wt, 40)*2*pi/40
W3 = np.outer(WR, WA).ravel()

def coeffs(E, L, nt=70):                          # u_l = sum_n c[n,l] x^(l+2n)
    l = np.arange(L + 1); c = np.zeros((nt + 2, L + 1)); c[2] = 1
    for n in range(1, nt):
        c[n+2] = 2*R*R*((-V0 - E)*c[n+1] + 2*V0*c[n] - V0*c[n-1])/(2*n*(2*n + 2*l + 1))
    return c[2:]

def boundary(E, L):                               # u_l(R), u_l'(R)
    c = coeffs(E, L)
    p = np.arange(L + 1)[None, :] + 2*np.arange(len(c))[:, None]
    return c.sum(0), (p*c).sum(0)/R

def logder(E, L):
    u, du = boundary(E, L); return du/u

def radial(E, L):                                 # u_l on the radial grid
    c = coeffs(E, L)
    return (c.T @ X[None, :]**(2*np.arange(len(c))[:, None]))*X[None, :]**np.arange(L + 1)[:, None]

def norms(E, L):
    return (radial(E, L)**2 @ WR)/boundary(E, L)[0]**2

def real_Y(L, d):
    z = np.clip(d[:, 2], -1, 1); f = np.arctan2(d[:, 1], d[:, 0]); out = []
    for l in range(L + 1):
        rows = []
        for m in range(l + 1):
            p = sqrt((2*l + 1)/(4*pi)*factorial(l - m)/factorial(l + m))*lpmv(m, l, z)
            rows += [p] if m == 0 else [sqrt(2)*p*np.cos(m*f), sqrt(2)*p*np.sin(m*f)]
        out.append(np.array(rows))
    return out
YG = real_Y(16, DIRS)

def lattice(kf, gmax):
    n = int(gmax*A/(2*pi)) + 2; r = np.arange(-n, n + 1)
    N = np.array(np.meshgrid(r, r, r, indexing='ij')).reshape(3, -1).T
    K = (N + kf)*2*pi/A; k = np.linalg.norm(K, axis=1)
    o = np.argsort(k, kind='stable'); o = o[k[o] <= gmax]
    return N[o], K[o]

def poles(L, top):
    g = np.arange(-V0, top, 0.02); g = np.append(g, top)
    u = np.array([boundary(E, L)[0] for E in g]); out = []
    for l in range(L + 1):
        for i in np.where(u[:-1, l]*u[1:, l] < 0)[0]:
            out.append((brentq(lambda E: boundary(E, L)[0][l], g[i], g[i+1], xtol=1e-14), l))
    return sorted(out)

def local(l, nr):                                 # x^l, then nr functions vanishing at R
    s = 2*X*X - 1; f = [X**l]; df = [l*X**(l - 1.0)/R]
    for n in range(nr):
        P = eval_jacobi(n, 2, l + .5, s)
        dP = (n + l + 3.5)/2*eval_jacobi(n - 1, 3, l + 1.5, s)*4*X if n else 0*X
        g = X**l*(1 - X*X); dg = l*X**(l - 1.0)*(1 - X*X) - 2*X**(l + 1)
        nm = sqrt(((g*P)**2) @ WR)
        f.append(g*P/nm); df.append((dg*P + g*dP)/nm/R)
    f = np.array(f); df = np.array(df)
    h = 0.5*(df*WR) @ df.T + (f*WR*(l*(l + 1)/(2*R*R*X*X) + V(X))) @ f.T
    return h, (f*WR) @ f.T

class APW:
    def __init__(s, kf, gmax, L):
        s.L = L; s.Nint, s.K = lattice(kf, gmax); s.n = len(s.K)
        k = np.linalg.norm(s.K, axis=1)
        kh = np.where(k[:, None] > 1e-12, s.K/np.maximum(k, 1e-12)[:, None], [0., 0., 1.])
        q = np.linalg.norm(s.K[:, None] - s.K[None], axis=2) + np.eye(s.n)
        s.I = -4*pi*R*R/OM*jn(1, q*R)/q
        np.fill_diagonal(s.I, 1 - 4*pi*R**3/(3*OM))
        c = np.clip(kh @ kh.T, -1, 1)
        s.W = np.array([4*pi*R*R/OM*(2*l + 1)*eval_legendre(l, c)*np.outer(jn(l, k*R), jn(l, k*R))
                        for l in range(L + 1)])
        Y = real_Y(L, kh)
        s.a = [4*pi*jn(l, k*R)*Y[l]/sqrt(OM) for l in range(L + 1)]   # phase i^l kept apart
        s.T = 0.5*(s.K @ s.K.T)
    def M(s, E): return (s.T - E)*s.I + 0.5*np.tensordot(logder(E, s.L), s.W, 1)
    def S(s, E): return s.I + np.tensordot(norms(E, s.L), s.W, 1)/R**2
    def lam(s, E): return eigvalsh(s.M(E))
    def mu(s, E): return eigvalsh(s.M(E), s.S(E))
    def neg(s, E): return int((s.lam(E) < 0).sum())
    def rank(s, l): return int((np.linalg.svd(s.a[l], compute_uv=False) > 1e-9).sum())
    def I_quad(s):
        pts = (R*X[:, None, None]*DIRS[None]).reshape(-1, 3)
        e = np.exp(1j*(s.K @ pts.T))
        return np.eye(s.n) - (e.conj()*W3) @ e.T/OM
    def phi(s, E):                                # the APWs on the 3D sphere grid
        u = radial(E, s.L)/boundary(E, s.L)[0][:, None]
        f = sum(1j**l*u[l][None, :, None]*(s.a[l].T @ YG[l])[:, None, :] for l in range(s.L + 1))
        return f.reshape(s.n, -1)
    def roots(s, top):
        ed = [-V0] + [p for p, _ in poles(s.L, top)] + [top]; out = []
        for lo, hi in zip(ed[:-1], ed[1:]):
            lo += 1e-6; hi -= 1e-6
            for i in range(s.neg(lo), s.neg(hi)):
                out.append((brentq(lambda E: s.lam(E)[i], lo, hi, xtol=1e-13), i))
        return np.array([o[0] for o in out]), [o[1] for o in out]
    def ritz(s, nr=10):                           # linear problem, no energy-dependent input
        I = s.I_quad().real; n = s.n; tot = n + nr*(s.L + 1)**2
        H = np.zeros((tot, tot)); O = np.zeros((tot, tot))
        H[:n, :n] = s.T*I; O[:n, :n] = I; p = n
        for l in range(s.L + 1):
            for B, b in zip((H, O), local(l, nr)):
                B[:n, :n] += b[0, 0]*s.a[l].T @ s.a[l]
                for m in range(2*l + 1):
                    z = slice(p + m*nr, p + (m + 1)*nr)
                    B[z, z] = b[1:, 1:]
                    B[z, :n] = np.outer(b[1:, 0], s.a[l][m]); B[:n, z] = B[z, :n].T
            p += nr*(2*l + 1)
        return eigvalsh(H, O)

def plane_wave(gmax):
    N, K = lattice(KF, gmax)
    n2 = sum((N[:, None, i] - N[None, :, i])**2 for i in range(3))
    tt, ww = np.polynomial.legendre.leggauss(80); x = (tt + 1)/2
    q = np.sqrt(np.arange(n2.max() + 1))*2*pi/A*R
    vq = 4*pi*R**3/OM*(np.sinc(np.outer(q, x)/pi) @ (ww/2*x*x*V(x)))
    return eigvalsh(vq[n2] + np.diag(0.5*(K*K).sum(1)), subset_by_index=[0, 39]), len(K)

def fd(f, E, h=5e-4): return (8*(f(E + h) - f(E - h)) - f(E + 2*h) + f(E - 2*h))/(12*h)

def ode_logder(E, l):
    r0 = 1e-3; c = (-V0 - E)/(2*l + 3)
    y = solve_ivp(lambda r, y: [y[1], 2*(V(r/R) - E)*y[0] - 2*(l + 1)/r*y[1]], [r0, R],
                  [1 + c*r0*r0, 2*c*r0], method='DOP853', rtol=1e-12, atol=1e-13).y[:, -1]
    return l/R + y[1]/y[0]

ap = APW(KF, 3.0, 8); big = APW(KF, 3.0, 16); small = APW(KF, 2.0, 16)
print(f"a = {A} bohr, R = {R} bohr, V0 = {V0} Ha, Omega = {OM:.1f} bohr^3, k = {KF} 2pi/a")
print(f"APWs: {ap.n} (|K|<=3/bohr), {small.n} (|K|<=2/bohr); L = 8; window {-V0} to {ETOP} Ha")
Iq = ap.I_quad()
assert abs(Iq - ap.I).max() < 1e-10
smin = eigvalsh(Iq.real)[0]; assert smin > 1e-7
print(f"I diagonal = {ap.I[0,0]:.6f}, smallest eigenvalue of I = {smin:.4e}")
pw_R = np.exp(1j*R*(ap.K @ DIRS.T))/sqrt(OM)
gap = [abs(sum(1j**l*s.a[l].T @ YG[l] for l in range(s.L + 1)) - pw_R).max()*sqrt(OM) for s in (ap, big)]
assert gap[1] < 1e-3 < gap[0]
print(f"largest relative jump of an APW at R on the angular grid: {gap[0]:.2e} (L=8), {gap[1]:.2e} (L=16)")

D = logder(EW, 8); nl = norms(EW, 8); dD = fd(lambda E: logder(E, 8), EW)
for l in range(4):
    assert abs(D[l] - ode_logder(EW, l)) < 1e-8*(1 + abs(D[l]))
assert abs(dD/(-2*nl/R**2) - 1).max() < 1e-6
print(f"At E = {EW} Ha: l, D_l (1/bohr), n_l (bohr^3), -2n_l/R^2, FD dD/dE (1/(bohr Ha))")
for l in range(3):
    print(f"  {l} {D[l]:10.6f} {nl[l]:10.6f} {-2*nl[l]/R**2:10.6f} {dD[l]:10.6f}")

P = poles(8, ETOP); assert {l for _, l in P} >= {0, 1}
for E in (-1.0, EW, [p for p, l in P if l == 1][0] - 0.05):
    f = ap.phi(E); Sq = Iq + (f.conj()*W3) @ f.T; dM = fd(ap.M, E)
    dev = abs(dM + Sq).max()/abs(Sq).max()
    assert dev < 1e-6 and abs(ap.S(E) - Sq).max() < 1e-9*abs(Sq).max()
    assert eigvalsh(Sq)[0] > smin - 1e-10
    print(f"E = {E:.5f} Ha: max|dM/dE+S|/max|S| = {dev:.1e}, min eig S = {eigvalsh(Sq)[0]:.4e}")
M, S, dM = ap.M(EW), ap.S(EW), fd(ap.M, EW)
print(f"two shortest K: G = {ap.Nint[0]}, {ap.Nint[1]} 2pi/a")
for i, j in ((0, 0), (0, 1)):
    print(f"[{i}{j}] at {EW} Ha: M = {M[i,j]:.6f} Ha, I = {ap.I[i,j]:.6f}, S = {S[i,j]:.6f}, FD dM/dE = {dM[i,j]:.6f}")
dV = np.outer(0.5*X*(1 - X*X), DIRS[:, 2]).ravel()
def extra(E):
    f = ap.phi(E); return (f.conj()*W3*dV) @ f.T
brk = abs(dM + (extra(EW + 1e-3) - extra(EW - 1e-3))/2e-3 + S).max()
assert brk > 1e-3
print(f"adding 0.5 Ha (z/R)(1-r^2/R^2) in the sphere: max|dM/dE+S| = {brk:.4f}")

assert ap.neg(-V0) == 0
ed = [-V0] + [p for p, _ in P] + [ETOP]; worst = -np.inf
for lo, hi in zip(ed[:-1], ed[1:]):
    g = np.linspace(lo + 1e-3, hi - 1e-3, 100)
    d = np.diff(np.array([ap.lam(E) for E in g]), axis=0)
    assert d.max() < -smin*(g[1] - g[0]) + 1e-10
    worst = max(worst, d.max()/(g[1] - g[0]))
print(f"flattest slope of any eigenvalue of M on the scan = {worst:.4e}")

def check_poles(s, plist):
    for p, l in plist:
        h, o = local(l, 10); dirich = eigvalsh(h[1:, 1:], o[1:, 1:])
        assert abs(dirich - p).min() < 1e-8
        rho = R*R*boundary(p, s.L)[1][l]**2/(2*radial(p, s.L)[l]**2 @ WR)
        e = 1e-4; num = e*(logder(p + e, s.L)[l] - logder(p - e, s.L)[l])/2
        assert abs(num/rho - 1) < 1e-5
        b, a = s.neg(p - 1e-6), s.neg(p + 1e-6)
        assert b - a == s.rank(l)
        print(f"  pole l={l}: {p:.6f} Ha, rho = {rho:.5f} Ha/bohr, rank {s.rank(l)}, n- {b} -> {a}")
print("poles, general k:"); check_poles(ap, P)

rt, idx = ap.roots(ETOP); rz = ap.ritz(); rz = rz[rz < ETOP]
assert len(rt) == len(rz) and abs(rt - rz).max() < 1e-7
r16 = big.roots(ETOP)[0]; rs = small.roots(ETOP)[0]
ref, npw = plane_wave(7.0); ref6, npw6 = plane_wave(6.0)
m = min(len(rt), len(r16)); ms = min(m, len(rs)); conv = (ref6 - ref)[:m].max()
assert conv < 1e-5
assert min(logder(-V0, 16)[9:].min(), logder(ETOP, 16)[9:].min()) > 0
assert (rt[:m] < r16[:m] + 1e-9).all()
assert (r16[:m] > ref[:m] - 5e-6).all() and (r16[:m] - ref[:m]).max() < 2e-3
assert (rs[:ms] > r16[:ms] - 1e-9).all() and (rs[:ms] - ref[:ms]).max() > 1e-4
for n in range(1, m):
    if ref[n] - ref[n-1] > 1e-2:
        E = (ref[n] + ref[n-1])/2
        assert ap.neg(E) + sum(ap.rank(l) for p, l in P if p < E) == n
for E in (EW, ETOP):
    print(f"count at {E} Ha: n- = {ap.neg(E)}, pole ranks = {sum(ap.rank(l) for p, l in P if p < E)},"
          f" plane-wave bands below = {int((ref < E).sum())}")
print(f"plane waves: {npw} (7/bohr), change from {npw6} (6/bohr) = {conv:.1e} Ha; max|root-Ritz| = {abs(rt-rz).max():.1e} Ha")
print("band, root L=8, root L=16, root small basis, plane wave (Ha), index i, -cSc")
for n in range(m):
    c = eigh(ap.M(rt[n]))[1][:, idx[n]]; sl = -c @ ap.S(rt[n]) @ c
    num = (ap.lam(rt[n] + 1e-5)[idx[n]] - ap.lam(rt[n] - 1e-5)[idx[n]])/2e-5
    assert abs(num - sl) < 1e-4*abs(sl) + 1e-7
    sm = f"{rs[n]:9.6f}" if n < len(rs) else "   >top  "
    print(f"{n+1:3d} {rt[n]:9.6f} {r16[n]:9.6f} {sm} {ref[n]:9.6f} {idx[n]+1:3d} {sl:9.5f}")
print(f"max(L16-L8) = {(r16[:m]-rt[:m]).max():.1e} Ha; L16 minus plane wave: {(r16[:m]-ref[:m]).min():.1e} to {(r16[:m]-ref[:m]).max():.1e} Ha")
print(f"bands 1 and 2 (L=8): {rt[0]*EV:.4f} eV, {rt[1]*EV:.4f} eV")
for n in (0, 1):
    sl = (ap.mu(rt[n] + 1e-4)[idx[n]] - ap.mu(rt[n] - 1e-4)[idx[n]])/2e-4
    assert abs(sl + 1) < 1e-4
    c = eigh(ap.M(rt[n]))[1][:, idx[n]]
    print(f"band {n+1}: dmu/dE at root = {sl:.6f}, sphere share = {1 - (c @ ap.I @ c)/(c @ ap.S(rt[n]) @ c):.5f}")
E = round(rt[1] + 0.03, 2); errs = [abs(E - rt[1])]
print(f"E <- E+mu for band 2 from {E} Ha, errors (Ha):")
for _ in range(4):
    E += ap.mu(E)[idx[1]]; errs.append(abs(E - rt[1]))
assert errs[-1] < 1e-9 and errs[1] < 0.3*errs[0]
print("  " + " ".join(f"{e:.1e}" for e in errs))

gam = APW(np.zeros(3), 1.2, 8); GT = 2.5; PG = poles(8, GT)
assert gam.n == 7 and gam.rank(2) == 2 and 2 in [l for _, l in PG]
print(f"Gamma, {gam.n} APWs, window to {GT} Ha:"); check_poles(gam, PG)
rg = gam.roots(GT)[0]; zg = gam.ritz(); zg = zg[zg < GT]
silent = [p for p, l in PG for _ in range(2*l + 1 - gam.rank(l))]
both = np.sort(np.concatenate([rg, silent]))
assert len(both) == len(zg) and abs(both - zg).max() < 1e-7
print(f"  roots {len(rg)}, Ritz levels {len(zg)}, uncoupled levels at poles {len(silent)}, n-(top) {gam.neg(GT)}")
val, mult = np.unique(np.round(rg, 5), return_counts=True)
print("  roots (Ha) x multiplicity: " + ", ".join(f"{v:.5f}x{k}" for v, k in zip(val, mult)))
print("ALL CHECKS PASSED")
```

It prints:

```
a = 6.0 bohr, R = 2.5 bohr, V0 = 2.0 Ha, Omega = 216.0 bohr^3, k = [0.35 0.2  0.1 ] 2pi/a
APWs: 98 (|K|<=3/bohr), 28 (|K|<=2/bohr); L = 8; window -2.0 to 1.0 Ha
I diagonal = 0.696991, smallest eigenvalue of I = 1.9127e-04
largest relative jump of an APW at R on the angular grid: 4.75e-01 (L=8), 5.12e-05 (L=16)
At E = 0.3 Ha: l, D_l (1/bohr), n_l (bohr^3), -2n_l/R^2, FD dD/dE (1/(bohr Ha))
  0   0.501272   4.890903  -1.565089  -1.565089
  1  -1.064832  16.277780  -5.208890  -5.208890
  2   0.372802   3.255185  -1.041659  -1.041659
E = -1.00000 Ha: max|dM/dE+S|/max|S| = 2.0e-12, min eig S = 3.7029e-04
E = 0.30000 Ha: max|dM/dE+S|/max|S| = 6.8e-12, min eig S = 3.8338e-04
E = 0.65313 Ha: max|dM/dE+S|/max|S| = 3.9e-08, min eig S = 3.8697e-04
two shortest K: G = [0 0 0], [-1  0  0] 2pi/a
[00] at 0.3 Ha: M = -0.140789 Ha, I = 0.696991, S = 1.184131, FD dM/dE = -1.184131
[01] at 0.3 Ha: M = 0.145916 Ha, I = -0.140190, S = -0.255969, FD dM/dE = 0.255969
adding 0.5 Ha (z/R)(1-r^2/R^2) in the sphere: max|dM/dE+S| = 0.0383
flattest slope of any eigenvalue of M on the scan = -3.5073e-04
poles, general k:
  pole l=0: -0.403608 Ha, rho = 0.24553 Ha/bohr, rank 1, n- 1 -> 0
  pole l=1: 0.703126 Ha, rho = 0.74178 Ha/bohr, rank 3, n- 8 -> 5
count at 0.3 Ha: n- = 3, pole ranks = 1, plane-wave bands below = 4
count at 1.0 Ha: n- = 10, pole ranks = 4, plane-wave bands below = 14
plane waves: 1246 (7/bohr), change from 787 (6/bohr) = 9.9e-07 Ha; max|root-Ritz| = 9.2e-14 Ha
band, root L=8, root L=16, root small basis, plane wave (Ha), index i, -cSc
  1 -0.514969 -0.514969 -0.514246 -0.514977   1  -1.62741
  2  0.076147  0.076147  0.077338  0.076126   1  -1.09570
  3  0.188321  0.188321  0.190352  0.188281   2  -1.16412
  4  0.275925  0.275926  0.279525  0.275871   3  -1.23879
  5  0.418045  0.418045  0.420983  0.418003   4  -1.18782
  6  0.454772  0.454772  0.455712  0.454749   5  -1.11173
  7  0.567659  0.567659  0.568897  0.567621   6  -1.06865
  8  0.667795  0.667796  0.670387  0.667738   7  -1.09614
  9  0.695373  0.695374  0.697557  0.695328   8  -1.10857
 10  0.767691  0.767691  0.770339  0.767620   6  -1.07486
 11  0.837344  0.837344  0.839988  0.837288   7  -1.08147
 12  0.912118  0.912119  0.914245  0.912048   8  -1.05350
 13  0.927406  0.927406  0.928935  0.927360   9  -1.03982
 14  0.941594  0.941595  0.944896  0.941509  10  -1.06643
max(L16-L8) = 7.6e-07 Ha; L16 minus plane wave: 8.7e-06 to 8.5e-05 Ha
bands 1 and 2 (L=8): -14.0130 eV, 2.0721 eV
band 1: dmu/dE at root = -1.000000, sphere share = 0.95273
band 2: dmu/dE at root = -1.000000, sphere share = 0.39843
E <- E+mu for band 2 from 0.11 Ha, errors (Ha):
  3.4e-02 5.5e-04 1.3e-07 5.6e-15 6.1e-15
Gamma, 7 APWs, window to 2.5 Ha:
  pole l=0: -0.403608 Ha, rho = 0.24553 Ha/bohr, rank 1, n- 1 -> 0
  pole l=1: 0.703126 Ha, rho = 0.74178 Ha/bohr, rank 3, n- 6 -> 3
  pole l=2: 1.924638 Ha, rho = 1.48866 Ha/bohr, rank 2, n- 7 -> 5
  pole l=0: 2.123712 Ha, rho = 1.99870 Ha/bohr, rank 1, n- 5 -> 4
  roots 13, Ritz levels 16, uncoupled levels at poles 3, n-(top) 6
  roots (Ha) x multiplicity: -0.51993x1, 0.14303x1, 0.32089x3, 0.49720x2, 0.86661x1, 1.11667x3, 2.14911x2
ALL CHECKS PASSED
```
